\section*{Barrett's formula for strontium titanate: permittivity and its sensitivity}

\section*{Question}

Strontium titanate is a quantum paraelectric: its static permittivity rises strongly on cooling and then levels off. Barrett's formula describes the relative permittivity as
\begin{equation}
\varepsilon(T)=\frac{C}{T_q(T)-T_0},\qquad
T_q(T)=\frac{T_1}{2}\coth\frac{T_1}{2T}.
\label{barrett}
\end{equation}
Take $C=80000$ K, $T_1=80$ K and $T_0=35.5$ K, which are rough values typical of this material. In parts (a) to (d) the crystal is a bulk sample in a vanishingly small field, with a single isotropic permittivity.

\begin{enumerate}
\item[(a)] A polar mode has coordinate $x$ and energy $\tfrac12\kappa x^2+\tfrac14bx^4-qEx$ per cell, with $b>0$ and $\kappa<0$. Its fluctuations about the mean are those of a harmonic oscillator of mass $m$ and fixed frequency $\Omega$. Derive (\ref{barrett}) in the mean-field approximation, and identify $T_1$, $T_0$ and $C$.
\item[(b)] Find $\varepsilon$ at zero temperature. Obtain the leading corrections to $T_q$ at low and at high temperature, and use them to discuss $\varepsilon$ at 10 K and 300 K.
\item[(c)] Find the sensitivity of $\varepsilon(0)$ to $T_0$ at fixed $C$ and $T_1$. What happens when $T_0$ changes by $\pm0.5$ K, and how many digits of $\varepsilon(0)$ are meaningful?
\item[(d)] Under what condition does the zero-temperature result hold? Describe what happens for $T_0=42$ K, with $T_1$ unchanged.
\item[(e)] A film 100 nm thick carries 1 V. At 0 K its field and polarization obey $E=aP+\beta P^3$, with the rough value $\beta=8\times10^9$ V\,m$^5$/C$^3$. Find the field that halves the permittivity, and the permittivity at the mean field of the film. Ignore interfacial layers.
\item[(f)] Now let the film, at zero bias, include a layer 1 nm thick with permittivity 40 at each electrode. Find the permittivity of the whole film at 0 K and 300 K, and its sensitivity to $T_0$ at 0 K.
\item[(g)] Which of these results can be carried over to a real gate stack?
\end{enumerate}

\section*{Model answers}

\subsection*{(a) Origin of the formula}

Write $x=X+u$, where $X=\langle x\rangle$ and $\langle u\rangle=0$. In a stationary state the mean force vanishes, so
\begin{equation}
\kappa X+b\langle(X+u)^3\rangle=qE .
\end{equation}
The average of the cube is
\begin{equation}
\langle(X+u)^3\rangle=X^3+3X^2\langle u\rangle+3X\langle u^2\rangle+\langle u^3\rangle .
\end{equation}
The second term vanishes by definition of $u$. The last vanishes because the harmonic fluctuations are taken to be symmetric about the mean. For a small field $X^3$ can be dropped, which leaves
\begin{equation}
\left(\kappa+3b\langle u^2\rangle\right)X=qE .
\label{stiff}
\end{equation}
The fluctuations therefore stiffen a mode whose bare stiffness $\kappa$ is negative. The attractive dipolar interaction between cells, treated in mean field, is included in $\kappa$.

Next we need $\langle u^2\rangle$. In a harmonic oscillator the mean potential energy is half the mean total energy, so $\tfrac12m\Omega^2\langle u^2\rangle=\tfrac12\langle\mathcal E\rangle$. With $y=\hbar\Omega/k_BT$,
\begin{align}
\langle u^2\rangle&=\frac{\langle\mathcal E\rangle}{m\Omega^2}
=\frac{\hbar\Omega}{m\Omega^2}\left(\frac12+\frac1{e^y-1}\right)\nonumber\\
&=\frac{\hbar\Omega}{2m\Omega^2}\,\frac{e^y+1}{e^y-1}
=\frac{\hbar\Omega}{2m\Omega^2}\coth\frac y2 .
\end{align}
Define $T_1$ by $k_BT_1=\hbar\Omega$. Then $y/2=T_1/2T$ and
\begin{equation}
\langle u^2\rangle=\frac{k_BT_q}{m\Omega^2}.
\end{equation}
The classical result has $T$ in place of $T_q$. Thus $T_q$ is the temperature at which a classical oscillator would fluctuate as much as the quantum one does at $T$.

If there are $n$ cells per unit volume, the polarization is $P=nqX$. Neglecting the vacuum and electronic contributions, $\varepsilon=P/(\varepsilon_{\rm v}E)$, where $\varepsilon_{\rm v}$ is the vacuum permittivity. Equation (\ref{stiff}) gives
\begin{equation}
\varepsilon=\frac{nq^2}{\varepsilon_{\rm v}\left(\kappa+3bk_BT_q/m\Omega^2\right)} .
\end{equation}
Taking the factor $3bk_B/m\Omega^2$ out of the bracket produces (\ref{barrett}), with
\begin{equation}
T_0=-\frac{\kappa m\Omega^2}{3bk_B},\qquad
C=\frac{nq^2m\Omega^2}{3bk_B\varepsilon_{\rm v}} .
\end{equation}
Since $\kappa<0$, $T_0$ is positive.

For $T_1=80$ K the fluctuation energy is $k_BT_1=6.89$ meV. It is an effective energy for the modes that stiffen the crystal, held fixed in this model. It is not the energy of the soft mode itself, which changes with temperature.

As a test of the thermal average and of the averaged cubic force, the oscillator was diagonalized on a grid. The permittivity found in this way at 0, 20, 80 and 300 K agrees with (\ref{barrett}), with a largest relative difference of $3.3\times10^{-4}$. Only the harmonic oscillator was diagonalized, so this tests the thermal average. It does not test the assumptions of fixed $\Omega$ and symmetric fluctuations, nor the application to the crystal. For a single quartic oscillator these assumptions are correct to first order in $b$. The omitted terms grow with temperature, so $C$, $T_0$ and $T_1$ are best regarded as fitted parameters.

\subsection*{(b) Zero temperature and the two limits}

As $T\to0$, the argument $T_1/2T$ grows without bound and its hyperbolic cotangent tends to 1. Hence $T_q\to T_1/2$. Define the gap
\begin{equation}
\Delta=\frac{T_1}{2}-T_0=40.0-35.5=4.5\ \text{K}.
\end{equation}
Then
\begin{equation}
\varepsilon(0)=\frac C\Delta=\frac{80000}{4.5}=17778 .
\label{zero}
\end{equation}
The value is large because two nearly equal temperatures are subtracted. Zero-point motion keeps $T_q$ at 40 K, just above the 35.5 K at which the classical Curie--Weiss law would diverge.

For the low-temperature correction, use
\begin{equation}
\coth z=\frac{1+e^{-2z}}{1-e^{-2z}}=1+2e^{-2z}+\cdots,
\qquad 2z=\frac{T_1}{T}.
\end{equation}
This gives $T_q\simeq T_1/2+T_1e^{-T_1/T}$. Provided that $T_1e^{-T_1/T}\ll\Delta$,
\begin{equation}
\varepsilon(T)\simeq\frac{C}{\Delta+T_1e^{-T_1/T}}
\simeq\varepsilon(0)\left(1-\frac{T_1}{\Delta}e^{-T_1/T}\right).
\end{equation}
At 10 K this expansion gives 17671.8, against 17672.3 from the full formula; the extra digits serve only to compare the two. The permittivity is then about 0.6\% below its zero-temperature value. At 20 K, however, $T_q=41.49$ K. The increase of 1.49 K is no longer small compared with $\Delta$, and the full formula gives $\varepsilon=13350$. The plateau ends well below $T_1$ in any case, and a small gap shortens it further.

At high temperature $z=T_1/2T$ is small and $\coth z\simeq1/z+z/3$. Therefore
\begin{equation}
T_q\simeq\frac{T_1}{2}\left(\frac{2T}{T_1}+\frac{T_1}{6T}\right)
=T+\frac{T_1^2}{12T}.
\end{equation}
At 300 K the correction is $6400/3600=1.78$ K, and
\begin{equation}
\varepsilon(300\ \text{K})=\frac{80000}{301.8-35.5}\simeq300 .
\end{equation}
Quantum fluctuations change the denominator by less than 1\% here, so the Curie--Weiss law is a good approximation to the model.

\subsection*{(c) Sensitivity to $T_0$}

At fixed $C$ and $T_1$, raising $T_0$ reduces the gap: $\partial\Delta/\partial T_0=-1$. The chain rule gives
\begin{equation}
\frac{\partial\varepsilon(0)}{\partial T_0}
=-\frac{C}{\Delta^2}\frac{\partial\Delta}{\partial T_0}
=\frac C{\Delta^2}=\frac{80000}{(4.5)^2}\simeq3951\ \text{K}^{-1}.
\label{sens}
\end{equation}
The sign is positive because a larger $T_0$ brings the crystal closer to instability. Dividing by $\varepsilon(0)=C/\Delta$ gives a relative rate $1/\Delta$, or 22.2\% per kelvin. The dimensionless sensitivity is
\begin{equation}
\frac{T_0}{\varepsilon(0)}\frac{\partial\varepsilon(0)}{\partial T_0}
=\frac{T_0}{\Delta}=7.89 .
\end{equation}
A small fractional error in $T_0$ is therefore multiplied by about eight. By contrast, $\varepsilon(0)$ is proportional to $C$, so a fractional error in $C$ passes through unchanged.

The derivative describes small changes. For a finite shift $\delta<\Delta$,
\begin{equation}
\varepsilon(0;T_0+\delta)=\frac{C}{\Delta-\delta}
=\frac{\varepsilon(0)}{1-\delta/\Delta}
=\varepsilon(0)\left(1+\frac{\delta}{\Delta}+\frac{\delta^2}{\Delta^2}+\cdots\right),
\end{equation}
where the series requires $|\delta|<\Delta$. The linear term predicts changes of $\pm1975$ for $\delta=\pm0.5$ K. The full results are
\begin{align}
T_0=36.0\ \text{K}:&\quad \varepsilon(0)=80000/4.0=20000,\quad\text{change }+2222,\\
T_0=35.0\ \text{K}:&\quad \varepsilon(0)=80000/5.0=16000,\quad\text{change }-1778 .
\end{align}
The quadratic term is positive for either sign of $\delta$. It enlarges the rise and reduces the fall, which is why the changes are unequal.

If $T_0$ is known only to the nearest 0.1 K, it lies between 35.45 and 35.55 K. With the other parameters fixed, $\varepsilon(0)$ then lies between 17582 and 17978. A suitable statement is $\varepsilon(0)\approx1.78\times10^4$, with an uncertainty of about 200 from this rounding alone. At best, then, two digits are meaningful and the third is uncertain.

The parameter $T_1$ also matters. Since $\partial\Delta/\partial T_1=1/2$,
\begin{equation}
\frac{\partial\varepsilon(0)}{\partial T_1}=-\frac C{2\Delta^2}
\simeq-1975\ \text{K}^{-1}.
\end{equation}
An uncertainty of 0.5 K in $T_1$ would thus change $\varepsilon(0)$ by about 1000. Errors in the two temperatures need not add: raising $T_1$ by 2 K and $T_0$ by 1 K leaves $\Delta$ unchanged. When both come from a fit to the same data, their correlation must be kept in estimating the error.

\subsection*{(d) Condition for a paraelectric ground state}

For $T>0$ the hyperbolic cotangent exceeds 1, so $T_q>T_1/2$. If $T_0<T_1/2$, the denominator of (\ref{barrett}) stays positive down to zero temperature, and (\ref{zero}) holds within the model. As $T_0$ approaches $T_1/2$ from below, $\varepsilon(0)$ diverges as $1/\Delta$ and its sensitivity as $1/\Delta^2$.

If $T_0>T_1/2$, the denominator vanishes at a temperature $T_c$ given by
\begin{equation}
\frac{T_1}{2}\coth\frac{T_1}{2T_c}=T_0
\quad\Longrightarrow\quad
\tanh\frac{T_1}{2T_c}=\frac{T_1}{2T_0},
\end{equation}
and hence
\begin{equation}
T_c=\frac{T_1}{2\,\operatorname{artanh}(T_1/2T_0)} .
\end{equation}
For $T_0=42$ K this gives $T_c=21.5$ K. Below $T_c$ the stiffness in (\ref{stiff}) is negative and the state $X=0$ is unstable. The cubic term in $X$, dropped in part (a), must then be restored to find a polarized state. Inserting $T_0=42$ K into $C/\Delta$ would give a negative number that is not the permittivity of a stable state.

\subsection*{(e) Effect of the field}

The differential permittivity follows from $dE/dP=a+3\beta P^2$:
\begin{equation}
\varepsilon(E)=\frac{1}{\varepsilon_{\rm v}(a+3\beta P^2)} .
\end{equation}
At zero field it must equal $\varepsilon(0)$, so
\begin{equation}
a=\frac1{\varepsilon_{\rm v}\varepsilon(0)}
=\frac{1}{(8.854\times10^{-12})(17778)}
=6.35\times10^6\ \text{V\,m/C}.
\end{equation}
The permittivity is halved when $3\beta P^2=a$, that is, when $P=\sqrt{a/3\beta}$. At that point $\beta P^2=a/3$, and
\begin{equation}
E_{1/2}=P(a+\beta P^2)=\frac{4a}{3}\sqrt{\frac{a}{3\beta}}
\simeq0.0014\ \text{MV/cm}.
\end{equation}

The mean field of the film is $1\ \text{V}/100\ \text{nm}=0.10$ MV/cm, or $10^7$ V/m. This is about 70 times $E_{1/2}$. Solving the cubic equation gives $P=10.5\ \mu\text{C/cm}^2=0.105$ C/m$^2$. The two parts of the stiffness are then $3\beta P^2\simeq2.7\times10^8$ V\,m/C and $a\simeq6.4\times10^6$ V\,m/C, and the permittivity is
\begin{equation}
\varepsilon\simeq415 .
\end{equation}
Since $\beta$ is only a rough value, this means about 400. The term in $\beta$ now supplies nearly all the stiffness. The large zero-field value belongs to small signals about zero bias, with amplitudes well below $E_{1/2}$.

\subsection*{(f) Effect of interfacial layers}

Without free charge inside the film, the electric displacement $D$ is the same in every layer. The voltages $Dt_i/(\varepsilon_{\rm v}\varepsilon_i)$ add. If $t$ is the total thickness, the film permittivity $\varepsilon_f$ is defined by $V=Dt/(\varepsilon_{\rm v}\varepsilon_f)$. With $f=2/100=0.02$ the thickness fraction of the layers and $\varepsilon_d=40$ their permittivity,
\begin{equation}
\frac1{\varepsilon_f}=\frac{1-f}{\varepsilon}+\frac f{\varepsilon_d}.
\label{series}
\end{equation}
At 0 K and zero bias,
\begin{equation}
\frac1{\varepsilon_f}=\frac{0.98}{17778}+\frac{0.02}{40}
=5.5\times10^{-5}+5.0\times10^{-4},
\qquad\varepsilon_f\simeq1800 .
\end{equation}
The layers occupy 2\% of the thickness but supply about 90\% of the inverse capacitance. Even an infinite $\varepsilon$ would leave $\varepsilon_f=\varepsilon_d/f=2000$.

Differentiate (\ref{series}) at fixed $f$ and $\varepsilon_d$. Both sides acquire a minus sign, which cancels:
\begin{equation}
\frac{1}{\varepsilon_f^2}\frac{\partial\varepsilon_f}{\partial T_0}
=\frac{1-f}{\varepsilon^2}\frac{\partial\varepsilon}{\partial T_0}.
\end{equation}
Therefore
\begin{equation}
\frac{\partial\varepsilon_f}{\partial T_0}
=(1-f)\left(\frac{\varepsilon_f}{\varepsilon}\right)^2
\frac{\partial\varepsilon}{\partial T_0}
=0.98\left(\frac{1801}{17778}\right)^2(3951)
\simeq40\ \text{K}^{-1}.
\end{equation}
This is 2.2\% per kelvin, a tenth of the relative sensitivity of the bulk. The layers hide much of the crystal's response and, with it, much of the dependence on $T_0$.

At 300 K, $\varepsilon=300$ and the same formula gives $\varepsilon_f\simeq266$. The crystal now supplies most of the inverse capacitance, so the layers matter less. A numerical solution of Poisson's equation with 1 nm cells reproduces the series result at both temperatures.

\subsection*{(g) Relation to a real gate stack}

The parameters are rough, but the bulk results have the right size for strontium titanate: a permittivity of order $10^4$ near zero temperature and a few hundred at room temperature. A gate stack normally works near or above room temperature, where the first number to use is 300, not 17778. There the sensitivity to $T_0$ is $C/(T_q-T_0)^2=1.13$ K$^{-1}$, or about 0.4\% per kelvin. With the assumed layers and at zero bias, the equivalent thickness of silicon dioxide, taking its permittivity as 3.9, is $3.9\times100/266=1.47$ nm. A film of 100 nm is thick for a modern transistor gate. If the two layers stayed the same in a 10 nm film, $f$ would be 0.2 and (\ref{series}) would keep $\varepsilon_f$ below 200 at any temperature. These figures depend on the assumed layer permittivity of 40. A single 1 nm layer of silicon dioxide, as can form on silicon, would instead give an equivalent thickness at 300 K of about 2.3 nm for a 100 nm stack and 1.1 nm for a 10 nm stack. They are also zero-bias values. With the same $\beta$ and no layers, 1 V lowers the permittivity at 300 K to about 290 in a 100 nm film and to about 110 in a 10 nm film, where the field reaches the rough breakdown value used below.

Some neglected effects are small in this example. At zero bias, a background permittivity of about 5 would add 0.03\% to the crystal's permittivity at 0 K and 1.7\% at 300 K. The mean field is a tenth of a rough breakdown field of 1 MV/cm. For a 1 eV barrier and the free-electron mass, the barrier falls to zero over $w=100$ nm, and the tunnelling exponent is
\begin{equation}
\frac2\hbar\int_0^w\!\sqrt{2m_e\phi\left(1-\frac sw\right)}\,ds
=\frac{4w}{3\hbar}\sqrt{2m_e\phi}\simeq683,
\end{equation}
where $\phi$ is the barrier height. Direct tunnelling is then negligible. This holds only for the assumed barrier and field. Since $w=\phi/eE$, the exponent scales as $\phi^{3/2}/E$: it is about 22 for a 0.1 eV barrier, and about 2 for that barrier with 1 V across 10 nm. The conduction-band offset of strontium titanate on silicon is close to zero, so leakage there is not small. Leakage over the barrier and through defects is not treated.

The mean field can mislead when interfacial layers are present. If the zero-bias division of part (f) were applied to 1 V at 0 K, about 0.9 V would fall across 2 nm, a local field of roughly 4.5 MV/cm. Field tuning stiffens the crystal and alters this division. If the crystal obeys the relation of part (e) and $D\simeq P$ there, the layers take about 0.48 V, a local field of 2.4 MV/cm. This is still above the rough breakdown field used here for the film. Parts (e) and (f) are therefore separate estimates and should not be combined by multiplying their reductions: the product would give about 42, whereas the tuned crystal in series with the layers gives about 490.

Other assumptions are not sized here. Bulk strontium titanate changes structure at roughly 100 K and its permittivity becomes anisotropic. Its modes have a spread of frequencies, whereas the exponential plateau of part (b) comes from a single fixed one. Strain and defects in a film can shift $T_0$. The small gap makes the crystal's own low-temperature permittivity at zero bias especially responsive to such a shift; interfacial layers or a strong field reduce this response. A field also reverses its sign. At fixed $E$ the stiffness $a+3\beta P^2$ changes with $a$ at the rate $(a-3\beta P^2)/(a+3\beta P^2)$, which vanishes at $E_{1/2}$; at the mean field of part (e) the sensitivity is about $-0.5\%$ per kelvin. The remaining computed values are listed in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
Curie constant C = 80000 K
T1 = 80.0 K; T0 = 35.5 K
k_B T1 = 6.89 meV
T1/2 = 40.0 K; gap = 4.5 K
eps(0) = 17777.8
d eps(0)/dT0 = 3950.6 per K
d eps(0)/dT1 = -1975.3 per K
relative change per K of T0 = 22.2 %
logarithmic sensitivity T0/gap = 7.89
linear change for 0.5 K = 1975
T0 = 35.00 K: eps(0) = 16000, change -1778
T0 = 35.45 K: eps(0) = 17582, change -195
T0 = 35.55 K: eps(0) = 17978, change +200
T0 = 36.00 K: eps(0) = 20000, change +2222
T = 4 K: Tq = 40.000 K, eps = 17777.8
T = 10 K: Tq = 40.027 K, eps = 17672.3
T = 20 K: Tq = 41.493 K, eps = 13349.8
T = 80 K: Tq = 86.558 K, eps = 1566.8
T = 300 K: Tq = 301.776 K, eps = 300.4
low-T expansion at 10 K: eps = 17671.8
high-T estimate of Tq - T at 300 K = 1.778 K
d eps/dT0 at 300 K = 1.128 per K
largest grid-test relative error = 3.3e-04
for T0 = 42.0 K: instability at Tc = 21.54 K
rough beta = 8.0e+09 V m^5/C^3
field halving eps(0) = 0.00138 MV/cm
film = 100 nm; bias = 1.0 V
mean field = 0.10 MV/cm
polarization at this field, 0 K = 10.53 uC/cm2
eps at this field, 0 K, no interface = 415
interface layers = 2 x 1.0 nm, rough eps = 40
film eps, 0 K, zero field = 1801
film d eps/dT0, 0 K = 39.8 per K
film eps, 300 K, zero field = 266
SiO2 eps = 3.9; film EOT at 300 K = 1.47 nm
rough background eps = 5
background/eps at 0 K = 0.028 %
background/eps at 300 K = 1.66 %
rough breakdown field = 1.0 MV/cm
mean field/breakdown field = 0.10
tunnel barrier = 1.0 eV; exponent = 683
\end{verbatim}
